# Field in an open-circuit hafnia capacitor on cooling: a numerical check

```python
# Result under test: a pyroelectric film, shorted and then isolated, acquires
#     E = -p*dT/(eps0*eps_r)
# when its temperature changes by dT. On cooling with p < 0, E opposes P.
# The z axis runs from bottom to top plate, along the initial polarization.
# p: pyroelectric coefficient dPs/dT; Ps: spontaneous polarization;
# eps_r: relative permittivity; D: electric displacement; E: field along z.
# Independent roads: summed fields of charge sheets, a nonlinear Landau
# double well at fixed charge, and integration of the leakage equation.
import numpy as np
from scipy.constants import epsilon_0 as eps0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Inputs in SI units
eps_r = 30.0
p = -50e-6
T_start, T_end = 400.0, 300.0
dT = T_end - T_start
Ps = 0.20                 # rough value for ferroelectric hafnia
thickness = 10e-9
area = (100e-6)**2
E_coercive = 1e8          # rough
E_breakdown = 4e8         # rough
resistivity = 1e12        # rough, ohm m
C_cable = 100e-12
eps_interface = 25.0      # rough
d_interface = 0.5e-9      # rough
expansion = 3e-6          # rough, silicon substrate, 1/K

MV_cm = 1e8               # V/m in one MV/cm
uC_cm2 = 1e-2             # C/m2 in one uC/cm2


def field_formula(change_T, extra=0.0):
    """Field change; extra is external capacitance * thickness / area."""
    return -p * change_T / (eps0 * eps_r + extra)


E = field_formula(dT)
dPs = p * dT
dP_total = dPs / eps_r
voltage = -E * thickness


# Charge-sheet model: every layer has bound charge on both faces.
def layer_fields(D, spontaneous, chi):
    n = len(spontaneous)
    edges = np.arange(n + 1.0)
    middles = edges[:-1] + 0.5
    sheet = np.sign(middles[:, None] - edges[None, :]) / (2 * eps0)
    bound = sheet[:, 1:] - sheet[:, :-1]
    free = D * (sheet[:, 0] - sheet[:, -1])
    matrix = np.eye(n) - bound * (eps0 * chi)[None, :]
    return np.linalg.solve(matrix, free + bound @ spontaneous)


n_film = 20
chi_film = np.full(n_film, eps_r - 1)
before = layer_fields(Ps, np.full(n_film, Ps), chi_film)
after = layer_fields(Ps, np.full(n_film, Ps + dPs), chi_film)
assert np.max(np.abs(before)) < 1e-6 * abs(E)
assert np.allclose(after, E, rtol=1e-8)
assert np.all(after * Ps < 0)

# Add one nonpolar interface layer, short the stack, then isolate and cool.
assert np.isclose(thickness / n_film, d_interface)
chi_stack = np.append(chi_film, eps_interface - 1)
polar_hot = np.append(np.full(n_film, Ps), 0.0)
polar_cold = np.append(np.full(n_film, Ps + dPs), 0.0)
sum_zero = layer_fields(0.0, polar_hot, chi_stack).sum()
sum_unit = layer_fields(1.0, polar_hot, chi_stack).sum()
D_short = -sum_zero / (sum_unit - sum_zero)
stack_hot = layer_fields(D_short, polar_hot, chi_stack)
stack_cold = layer_fields(D_short, polar_cold, chi_stack)
E_initial = -Ps / (eps0 * (eps_r + eps_interface * thickness / d_interface))
assert np.allclose(stack_hot[:-1], E_initial, rtol=1e-8)
assert np.allclose(stack_cold[:-1] - stack_hot[:-1], E, rtol=1e-8)
assert abs(stack_cold[-1] - stack_hot[-1]) < 1e-6 * abs(E)

# Landau model: E = a(T)*P + b*P**3.
a_start = -1 / (2 * eps0 * (eps_r - 1))
b = -a_start / Ps**2
a_slope = -2 * b * Ps * p


def landau_field(P, change_T):
    return (a_start + a_slope * change_T) * P + b * P**3


def landau_isolated(change_T, P_start=Ps, extra=0.0):
    def charge_error(P):
        return (eps0 + extra) * landau_field(P, change_T) + P - P_start
    low, high = sorted((0.95 * P_start, 1.05 * P_start))
    P = brentq(charge_error, low, high, xtol=1e-16, rtol=1e-15)
    return landau_field(P, change_T), P


def landau_shorted(change_T, applied=0.0):
    return brentq(lambda P: landau_field(P, change_T) - applied,
                  0.9 * Ps, 1.1 * Ps, xtol=1e-16, rtol=1e-15)


# Confirm the model's pyroelectric coefficient and permittivity.
p_numeric = (landau_shorted(0.1) - landau_shorted(-0.1)) / 0.2
chi_numeric = (landau_shorted(0, 1e4) - landau_shorted(0, -1e4)) / (2e4 * eps0)
assert np.isclose(p_numeric, p, rtol=1e-5)
assert np.isclose(chi_numeric + 1, eps_r, rtol=1e-5)

# Linear law, both temperature signs and both polarization states.
for small_dT in (-1.0, 1.0):
    E_up, P_up = landau_isolated(small_dT)
    E_down, P_down = landau_isolated(small_dT, -Ps)
    assert np.isclose(E_up, field_formula(small_dT), rtol=1e-4)
    assert np.isclose(P_up - Ps, p * small_dT / eps_r, rtol=1e-4)
    assert np.isclose(E_down, -E_up, rtol=1e-8)
    assert np.sign(E_up * P_up) == np.sign(small_dT)
    assert np.sign(E_down * P_down) == np.sign(small_dT)
E_landau, P_landau = landau_isolated(dT)
assert E_landau * P_landau < 0
assert abs(E_landau / E - 1) < 0.01

# External capacitance shares the charge.
extra_cable = C_cable * thickness / area
E_cable = field_formula(dT, extra_cable)
E_cable_small = landau_isolated(-1.0, extra=extra_cable)[0]
assert np.isclose(E_cable_small, field_formula(-1.0, extra_cable), rtol=1e-4)

# Leakage during a steady ramp, compared with numerical integration.
tau = resistivity * eps0 * eps_r


def retained_fraction(ramp_time):
    return tau / ramp_time * (1 - np.exp(-ramp_time / tau))


for ramp_time in (10.0, 1000.0):
    def field_rate(t, y):
        return [(-p * dT / ramp_time - y[0] / resistivity) / (eps0 * eps_r)]
    ramp = solve_ivp(field_rate, (0, ramp_time), [0.0], rtol=1e-9, atol=1e-2)
    assert ramp.success
    assert np.isclose(ramp.y[0, -1], E * retained_fraction(ramp_time), rtol=1e-6)

# Sizes of remaining approximations
C_film = eps0 * eps_r * area / thickness
density_rise = Ps / (1 + expansion * dT)**2 - Ps
E_high_eps = -p * dT / (eps0 * 1.1 * eps_r)
E_low_eps = -p * dT / (eps0 * 0.9 * eps_r)

print(f"relative permittivity: {eps_r:.0f} (no unit)")
print(f"vacuum permittivity: {eps0:.4e} F/m")
print(f"film permittivity eps0*eps_r: {eps0*eps_r:.4e} F/m")
print(f"pyroelectric coefficient: {p*1e6:.1f} uC/(m2 K)")
print(f"start temperature: {T_start:.0f} K")
print(f"end temperature: {T_end:.0f} K")
print(f"temperature change: {dT:.0f} K")
print(f"initial polarization (rough): {Ps/uC_cm2:.1f} uC/cm2")
print(f"film thickness: {thickness*1e9:.1f} nm")
print(f"spontaneous polarization change: {dPs/uC_cm2:.3f} uC/cm2")
print(f"same change in SI: {dPs:.4e} C/m2")
print(f"induced field along P: {E/MV_cm:.4f} MV/cm")
print(f"same field in SI: {E:.4e} V/m")
print(f"field from charge sheets: {after.mean()/MV_cm:.4f} MV/cm")
print(f"top minus bottom voltage: {voltage:.4f} V")
print(f"total polarization change: {dP_total/uC_cm2:.5f} uC/cm2")
print(f"field for 100 K heating: {field_formula(-dT)/MV_cm:.4f} MV/cm")
print(f"coercive field (rough): {E_coercive/MV_cm:.1f} MV/cm")
print(f"field / coercive field: {abs(E)/E_coercive:.3f} (no unit)")
print(f"breakdown field (rough): {E_breakdown/MV_cm:.1f} MV/cm")
print(f"field / breakdown field: {abs(E)/E_breakdown:.3f} (no unit)")
print(f"Landau field at full cooling: {E_landau/MV_cm:.4f} MV/cm")
print(f"Landau deviation from formula: {100*(E_landau/E-1):.3f} percent")
print(f"field, permittivity 10% higher: {E_high_eps/MV_cm:.4f} MV/cm")
print(f"field, permittivity 10% lower: {E_low_eps/MV_cm:.4f} MV/cm")
print(f"resistivity (rough): {resistivity*100:.1e} ohm cm")
print(f"leakage time constant: {tau:.1f} s")
print(f"field kept, 10 s ramp: {100*retained_fraction(10):.1f} percent")
print(f"field kept, 1000 s ramp: {100*retained_fraction(1000):.1f} percent")
print(f"plate area: {area*1e12:.0f} um2")
print(f"film capacitance: {C_film*1e12:.1f} pF")
print(f"cable capacitance: {C_cable*1e12:.1f} pF")
print(f"field with cable: {E_cable/MV_cm:.4f} MV/cm")
print(f"field kept with cable: {100*E_cable/E:.1f} percent")
print(f"interface thickness (rough): {d_interface*1e9:.1f} nm")
print(f"interface permittivity (rough): {eps_interface:.0f} (no unit)")
print(f"starting field with interface: {E_initial/MV_cm:.4f} MV/cm")
print(f"cooled field with interface: {stack_cold[0]/MV_cm:.4f} MV/cm")
print(f"field change with interface: "
      f"{(stack_cold[0]-stack_hot[0])/MV_cm:.4f} MV/cm")
print(f"substrate expansion (rough): {expansion*1e6:.1f} ppm/K")
print(f"charge density rise by shrinkage: {density_rise/uC_cm2:.4f} uC/cm2")
print(f"that rise / pyroelectric change: {100*density_rise/dPs:.1f} percent")
print("all good")
```

Running it gives:

```
relative permittivity: 30 (no unit)
vacuum permittivity: 8.8542e-12 F/m
film permittivity eps0*eps_r: 2.6563e-10 F/m
pyroelectric coefficient: -50.0 uC/(m2 K)
start temperature: 400 K
end temperature: 300 K
temperature change: -100 K
initial polarization (rough): 20.0 uC/cm2
film thickness: 10.0 nm
spontaneous polarization change: 0.500 uC/cm2
same change in SI: 5.0000e-03 C/m2
induced field along P: -0.1882 MV/cm
same field in SI: -1.8823e+07 V/m
field from charge sheets: -0.1882 MV/cm
top minus bottom voltage: 0.1882 V
total polarization change: 0.01667 uC/cm2
field for 100 K heating: 0.1882 MV/cm
coercive field (rough): 1.0 MV/cm
field / coercive field: 0.188 (no unit)
breakdown field (rough): 4.0 MV/cm
field / breakdown field: 0.047 (no unit)
Landau field at full cooling: -0.1884 MV/cm
Landau deviation from formula: 0.079 percent
field, permittivity 10% higher: -0.1711 MV/cm
field, permittivity 10% lower: -0.2091 MV/cm
resistivity (rough): 1.0e+14 ohm cm
leakage time constant: 265.6 s
field kept, 10 s ramp: 98.1 percent
field kept, 1000 s ramp: 25.9 percent
plate area: 10000 um2
film capacitance: 265.6 pF
cable capacitance: 100.0 pF
field with cable: -0.1368 MV/cm
field kept with cable: 72.6 percent
interface thickness (rough): 0.5 nm
interface permittivity (rough): 25 (no unit)
starting field with interface: -0.4262 MV/cm
cooled field with interface: -0.6144 MV/cm
field change with interface: -0.1882 MV/cm
substrate expansion (rough): 3.0 ppm/K
charge density rise by shrinkage: 0.0120 uC/cm2
that rise / pyroelectric change: 2.4 percent
all good
```
